\section*{Why a Hafnium Bader Charge Below +4 Leaves Hf(IV) Intact}

\section{A charge of two and a count of four}

In an isolated, bent HfO$_2$ molecule, the electron density gives hafnium a Bader charge of $+2.06$. The electron pairs of the same calculation give it an oxidation state of $+4$. Nearly two units of charge separate two numbers taken from one wavefunction, and neither is a numerical error.

The calculation uses the PBE functional and the def2-SVP basis, with a rough, fixed geometry: Hf--O distance 0.178~nm, angle $108^\circ$. An effective core potential replaces 60 inner electrons of Hf, including the $4f$ shell, so Hf enters with core charge $+12$ and 28 electrons are treated in all. Charges are in units of $e$, and electrons count as negative.

A Bader basin is the region from which all paths of steepest ascent of the density $\rho$ lead to one nucleus. Its surface, with normal $\mathbf n$, satisfies
\begin{equation}
\nabla\rho\cdot\mathbf n=0 .
\end{equation}
Because the inner density of Hf is absent here, a path is not followed to the nucleus itself: it is assigned once it comes within 0.069~nm of Hf or 0.048~nm of O. On the Hf--O line the density minimum lies 0.0935~nm from Hf, outside these spheres. Integrating $\rho$ over the basins gives $+2.06$ for Hf and $-1.03$ for each O. A coarser grid gives $+2.09$ for Hf; the integration leaves an uncertainty of several hundredths. The larger def2-TZVP basis raises the Hf charge by about 0.07. Adding an approximate atomic density for the 60 core electrons before the basins are drawn lowers it by about 0.06. The second decimal is therefore not significant, and the charge is best read as $+2.0$ to $+2.2$.

For the pair count, the 14 occupied orbitals are rotated among themselves into localized orbitals by the Boys criterion, which separates their centres as far as possible. Each pair then goes whole to the atom whose basin holds most of it. Hf receives four pairs and each O five:
\begin{equation}
12-2\times4=+4,\qquad 8-2\times5=-2 .
\end{equation}
Assigning each pair to the nucleus nearest its centre gives the same result. The four Hf pairs are as many as the $5s^25p^6$ shell requires; no pair is left over for a valence shell of Hf. Reading the Bader charge as ``Hf(II)'' would require one more Hf-owned pair, and there is none.

\section{The counter-example: six covalent pairs}

The claim to be refuted is that a charge well below $+4$ rules out the oxidation state $+4$. A model with two orbitals per pair suffices.

\subsection{Electron bookkeeping}

Per formula unit, let the Hf core have charge $+4$. Let each O core, with its $2s$ pair included, also have charge $+4$. Neutrality then requires $4+2\times4=12$ electrons. They fill six pairs, made from six O $2p$ orbitals and six Hf orbitals (five $5d$ and one $6s$). The orbitals are taken as orthonormal, with O levels at $-\Delta/2$ and Hf levels at $+\Delta/2$.

A general real coupling between the two sets is a $6\times6$ matrix $T$. Its singular-value decomposition is $T=U\,\mathrm{diag}(\tau_1,\dots,\tau_6)\,V^{\mathsf T}$ with orthogonal $U$ and $V$. Rotate the O orbitals by $U$ and the Hf orbitals by $V$. The level energies do not change, because each set is degenerate, and the coupling becomes diagonal. The twelve-orbital problem thus separates into six two-orbital problems, with no mixing of O and Hf labels in the rotation. For the example all $\tau_i$ are set equal to $t$. This $t$ couples an O orbital to a matched Hf combination; it is not the hopping along a single bond.

\subsection{Solution for one pair}

Each block has the Hamiltonian
\begin{equation}
H=\begin{pmatrix}-\Delta/2&t\\ t&\Delta/2\end{pmatrix},\qquad
E_\pm=\pm\frac R2,\qquad R=\sqrt{\Delta^2+4t^2}.
\end{equation}
For $\Delta>0$ all six lower levels lie below all six upper ones, so the twelve electrons fill the lower levels. Let $(c_{\rm O},c_{\rm Hf})$ be the lower eigenvector. The first row of $Hc=-\tfrac R2c$ gives
\begin{equation}
\frac{R-\Delta}{2}\,c_{\rm O}+t\,c_{\rm Hf}=0
\quad\Rightarrow\quad
\frac{c_{\rm Hf}}{c_{\rm O}}=-\frac{R-\Delta}{2t}.
\end{equation}
The Hf weight of the normalized orbital is therefore
\begin{align}
w&=\frac{c_{\rm Hf}^2}{c_{\rm O}^2+c_{\rm Hf}^2}
=\frac{(R-\Delta)^2}{4t^2+(R-\Delta)^2}\nonumber\\
&=\frac{(R-\Delta)^2}{(R-\Delta)(R+\Delta)+(R-\Delta)^2}
=\frac{R-\Delta}{2R}
=\frac12\left(1-\frac{\Delta}{R}\right),
\label{eq:w}
\end{align}
where $4t^2=R^2-\Delta^2$ was used in the second line.

\subsection{Two questions put to the same state}

The first question is how much electron density belongs to Hf. Each of the six pairs places $2w$ electrons there, so
\begin{equation}
q=4-12w .
\label{eq:q}
\end{equation}
The second question is which partner holds the larger share of each pair. For $\Delta>0$, equation~(\ref{eq:w}) gives $w<1/2$. All six pairs go to O, none goes to Hf, and the oxidation state is $4-0=+4$.

With $\Delta=6$~eV and $t=2.5$~eV,
\begin{align}
R&=\sqrt{36+25}\ \text{eV}=7.81\ \text{eV},\\
w&=\tfrac12(1-6/7.81)=0.116,\\
q&=4-12\times0.116=2.61 .
\end{align}
A pair that is 88\% on oxygen is still an oxygen pair. Six small Hf shares nevertheless add up to 1.39 electrons. The charge is far from $+4$ because there are many pairs, not because any one of them has changed owner.

Changing $\Delta$ with $t$ held at 2.5~eV gives:
\begin{center}
\begin{tabular}{ccc}
$\Delta$ (eV) & $q$ & oxidation state\\
1 & $-0.82$ & $+4$\\
3 & $1.09$ & $+4$\\
6 & $2.61$ & $+4$\\
12 & $3.54$ & $+4$\\
24 & $3.87$ & $+4$
\end{tabular}
\end{center}
In the ionic limit $t\ll\Delta$, expansion of equation~(\ref{eq:w}) gives $w\simeq t^2/\Delta^2$, hence $q\simeq4-12t^2/\Delta^2$, and the two numbers meet. In the opposite limit, $\Delta\to0^+$, each pair is shared equally and $q\to4-6=-2$. In between, $q$ vanishes at $w=1/3$. Then $R=3\Delta$, so $4t^2=8\Delta^2$ and $\Delta=t/\sqrt2=1.8$~eV. Even a neutral Hf would thus be counted as $+4$ in this model.

The first row of the table is a warning about the count as well. At $\Delta=1$~eV the majority is thin, and a modest shift of the levels would reverse it. The integer carries no measure of its own reliability; the weights do. At $\Delta=0$ there is a tie and the assignment is undefined.

\subsection{One charge, two oxidation states}

The charge alone does not determine the count. Add one electron to the six-pair system. It enters an upper level, whose Hf weight is $1-w'$ when the lower level has Hf weight $w'$. The Hf charge becomes
\begin{equation}
q'=4-12w'-(1-w')=3-11w' .
\end{equation}
The six pairs still belong to O, and the extra electron has its majority on Hf for $w'<1/2$. The oxidation state is $+3$.

Requiring $q'=2.609$ gives $w'=(3-2.609)/11=0.0355$. To find the coupling, note from equation~(\ref{eq:w}) that $1-2w'=\Delta/R'$, while $w'(1-w')=\tfrac14(1-\Delta^2/R'^2)=t'^2/R'^2$. Dividing the square root of the second by the first,
\begin{equation}
t'=\Delta\,\frac{\sqrt{w'(1-w')}}{1-2w'}=1.2\ \text{eV}
\end{equation}
at the same $\Delta=6$~eV. A less covalent Hf(III) and a more covalent Hf(IV) carry the same charge. A rule that converts charge into oxidation state therefore needs covalency as further input.

\section{From orbital weights to a real density}

Equation~(\ref{eq:q}) divides charge by orbital label, whereas Bader's method divides it by position. They coincide if each orbital is confined to its own basin. Real orbitals are not. Write a real localized orbital as $\phi=\phi_{\rm O}+\phi_{\rm Hf}$, where $\phi_{\rm Hf}$ collects the basis functions centred on Hf and $\phi_{\rm O}$ the rest. Its population in the Hf basin $\Omega$, for two electrons, is
\begin{equation}
2\int_\Omega\phi^2
=2\int_\Omega\phi_{\rm O}^2+2\int_\Omega\phi_{\rm Hf}^2
+4\int_\Omega\phi_{\rm O}\phi_{\rm Hf}.
\end{equation}
Summed over the ten O-owned pairs of the molecule, the three terms are 0.19, 1.46 and 0.50 electrons, in total 2.15. The largest part is orbital mixing, the effect contained in the model. The tail and interference terms, which it omits, add 0.69 electron. In the other direction, 0.21 electron of the Hf-owned pairs lies outside the Hf basin, and orbital weights also credit Hf with the part of $\phi_{\rm Hf}$ that extends into the O basins. The division into three terms depends on the basis set and on the localization: def2-TZVP gives about 0.25, 1.30 and 0.50, and Pipek--Mezey orbitals in def2-SVP give about 0.19, 1.48 and 0.34. Mixing, mostly into Hf $d$ functions, remains the largest part in each case. The sum of the three depends on the basis only through the density and the localized orbitals.

In the set of localized orbitals used here, no O-owned pair has more than 0.198 of its density in the Hf basin; Pipek--Mezey localization gives 0.22 and the def2-TZVP basis 0.21, each with the same count of four pairs on Hf and five on each O. The assignment is thus far from a tie, although the charge is far from $+4$.

Other partitions give other charges for the same density matrix: Mulliken's gives Hf $+0.69$ and L\"owdin's $+0.34$. Mulliken's method divides electrons by the atom on which a basis function is centred, wherever in space that function extends. L\"owdin's method first makes the basis functions orthogonal, which mixes in functions of other atoms, and then divides by the atom to which each new function is assigned. Both charges depend strongly on the basis set: in def2-TZVP they become $+1.07$ and $+0.65$. The spread shows that ``the charge of Hf'' is incomplete until the partition is named.

\section{The general statement}

Consider a closed-shell mean-field state with doubly occupied, orthonormal localized orbitals $\phi_i$. Divide space into atomic basins $\Omega_A$ that do not overlap and together fill it. Let $Z_A$ be the core charge of atom $A$, and define
\begin{equation}
f_{iA}=\int_{\Omega_A}|\phi_i|^2\ge0,\qquad \sum_Af_{iA}=1 .
\end{equation}
Let $\theta_{iA}=1$ if $A$ has the largest fraction of pair $i$, and $0$ otherwise; ties are excluded. The partition charge and the pair count are
\begin{equation}
q_A=Z_A-2\sum_if_{iA},\qquad
n_A=Z_A-2\sum_i\theta_{iA}.
\end{equation}

\textbf{Statement.} (i) The two numbers differ by
\begin{equation}
n_A-q_A=2\sum_{i\notin A}f_{iA}-2\sum_{i\in A}(1-f_{iA}),
\label{eq:diff}
\end{equation}
where $i\in A$ means that $A$ owns pair $i$. (ii) Under a continuous change of the fractions, $q_A$ varies continuously, while $n_A$ stays constant until two atoms tie for the largest fraction of some pair.

\textbf{Proof.} Subtraction gives $n_A-q_A=2\sum_i(f_{iA}-\theta_{iA})$. A pair not owned by $A$ has $\theta_{iA}=0$ and contributes $2f_{iA}$. An owned pair has $\theta_{iA}=1$ and contributes $-2(1-f_{iA})$. This is (i). For (ii), $q_A$ is a linear function of the fractions and so is continuous in them. The owner of a pair can change only if another fraction overtakes the largest one, and by continuity the two must first be equal. Without a tie, every $\theta_{iA}$, and with it $n_A$, is constant. $\square$

For the molecule, equation~(\ref{eq:diff}) reads
\begin{equation}
4-q_{\rm Hf}=2.149-0.207=1.94,
\end{equation}
which accounts for $q_{\rm Hf}=2.06$. Equality of charge and count requires the two sums in equation~(\ref{eq:diff}) to cancel. Complete localization of every pair in one basin is sufficient for that.

The two quantities also use different information. Let $\phi'_j=\sum_i\phi_iW_{ij}$ with $W$ unitary. Then
\begin{equation}
\sum_j|\phi'_j|^2=\sum_{ik}\phi_i\phi_k^*\sum_jW_{ij}W_{kj}^*
=\sum_i|\phi_i|^2 ,
\end{equation}
so the density and $q_A$ do not depend on how the occupied orbitals are mixed. The individual fractions do. The pair count needs a localization, and it is persuasive when reasonable localizations agree. This raises the question of whether the integer is more than a convention.

\section{The integer as transported charge}

In an insulating periodic chain, the same integer follows from moving atoms, without choosing an owner for any pair. Take a chain of period $a$ with an O orbital at $0$ and a Hf orbital at $x$ in each cell, one electron pair per cell, and couplings $t_n=t(d_n)$ at separations $d_n=x+na$. Move the Hf sublattice from $x=0$ to $x=a$ with the O sublattice fixed. The path takes Hf past O and is a thought experiment, not a switching path of hafnia.

With Bloch sums that carry the phases of the orbital positions,
\begin{equation}
H(k)=\begin{pmatrix}-\Delta/2&T_k\\T_k^*&\Delta/2\end{pmatrix},\qquad
T_k=\sum_nt_n e^{ikd_n}.
\end{equation}
The centre of the electron pair is the Berry phase of the lower band $u_k$,
\begin{equation}
X=\frac{a}{2\pi}\int_0^{2\pi/a}i\langle u_k|\partial_ku_k\rangle\,dk ,
\end{equation}
defined up to multiples of $a$. The phase of $u_k$ is chosen so that the Bloch function is the same at $k=0$ and $k=2\pi/a$. Since the Bloch sums carry the orbital positions, the O component of $u_k$ is then equal at the two ends, while the Hf component at $2\pi/a$ is $e^{-2\pi i x/a}$ times that at $0$. Followed continuously, $X$ shifts by $\delta X=X(a)-X(0)$ over the cycle. With six such pairs per Hf, idealized as identical, the charge carried per period moved is
\begin{equation}
Q=4-12\,\frac{\delta X}{a}.
\label{eq:Q}
\end{equation}

\textbf{Claim.} $Q=+4$ for $\Delta>0$, whatever the strength of the coupling.

\textbf{Proof.} At $x=a$ the chain is the same as at $x=0$, so the two values of $X$ agree up to a multiple of $a$, and $\delta X/a$ is an integer. Multiply all couplings by $\lambda$, with $0\le\lambda\le1$. The gap is $\sqrt{\Delta^2+4\lambda^2|T_k|^2}\ge\Delta>0$ for every $k$, $x$ and $\lambda$. The lower band therefore changes continuously with $\lambda$, and so does $\delta X/a$. A continuous integer is constant, so it may be evaluated at $\lambda=0$. There the pair sits in the O orbital, $X=0$ throughout, and $\delta X=0$. $\square$

For $\Delta<0$ the gap is at least $|\Delta|$, and the same argument ends with the pair in the Hf orbital. Then $X=x$, $\delta X=a$ and $Q=4-12=-8$. Direct evaluation of the Berry phase at $\Delta=\pm6$~eV gives shifts of 0.0000 and 1.0000 periods. It uses $a=0.42$~nm and
\begin{equation}
t(d)=t_c\,s\,e^{2.25(1-s^2)},\qquad s=\frac{d}{0.21\ \text{nm}},\qquad t_c=1.77\ \text{eV}.
\end{equation}
At the midpoint of the path the mean Hf weight of the pair is 0.10. The static charge is thus fractional while the transported charge is an integer.

The charge per unit displacement at one point of the path is a third quantity. For weak coupling, first-order perturbation theory puts an amplitude $-t_n/\Delta$ on the Hf orbital at $d_n$. The position operator is diagonal in the orbitals, and the home O orbital is at the origin, so to leading order
\begin{equation}
X\simeq\sum_n\frac{t_n^2}{\Delta^2}\,d_n,\qquad
\frac{dX}{dx}\simeq\sum_n\frac{t_n^2}{\Delta^2}
\left(1+2\,\frac{d\ln|t|}{d\ln|d|}\Big|_{d_n}\right).
\end{equation}
At the midpoint the two nearest neighbours dominate. The logarithmic slope of $t(d)$ there is $1-4.5=-3.5$, so the bracket is $-6$ and
\begin{equation}
\frac{dX}{dx}\simeq2\left(\frac{1.77}{6}\right)^2(-6)\simeq-1.0 .
\end{equation}
The full Berry-phase result is $-0.76$: the coupling is too strong for leading order to be accurate, but sign and size are explained. As Hf moves from the midpoint towards one O, that bond strengthens and electrons flow from this O towards Hf, against the motion. Each responding pair adds $-2\,dX/dx=1.5$ to the dynamical charge. Over the whole cycle these additions average to zero, since $\delta X=0$. Six pairs responding equally at the midpoint would give $4+6\times1.5=13$, far above the dynamical charges of roughly 5 to 6 calculated for crystalline HfO$_2$, where the bonds point in different directions. The chain explains the sign of the effect, not its size in the crystal. A dynamical charge above $+4$ and a Bader charge below it are both compatible with Hf(IV).

\section{Hafnia in a capacitor}

The parameters were chosen as round values in the regime of crystalline HfO$_2$, whose gap is roughly 6~eV and whose Hf--O distances are roughly 0.21~nm. The model's level separation of 7.8~eV is larger than that gap, because $\Delta$ alone was set to 6~eV and the coupling widens the separation. Density-functional Bader charges of Hf in the crystal are roughly $+2.7$, close to the model's 2.6. Since the parameters are round and tail terms are neglected, this closeness is not a prediction. The molecule has shorter bonds and fewer neighbours than the crystal, and its 2.06 should not be transferred to a film. That calculation also omits spin--orbit coupling and the core density, and it is not converged in basis size: def2-TZVP raises the charge by about 0.07.

Shifting the Hf levels by $-1.5$~eV (two), $+1.0$~eV (three) and $+4.0$~eV (one) changes $q$ from 2.61 to 2.67. Two effects oppose each other here: the mean shift of $+0.67$~eV alone would give 2.80, and the splitting about that mean lowers $q$ again. Shortening or lengthening all bonds by 0.007~nm, a rough vibrational amplitude, gives 2.39 or 2.83 if $t$ is changed linearly, with the logarithmic slope $-3.5$ at the original length. A field of 2~MV/cm drops 0.042~eV across one bond; added to $\Delta$ for all six pairs, it changes $q$ by 0.01. Thermal excitation at 400~K is negligible: the level separation is at least $\Delta$, so the governing factor is at most $e^{-\Delta/2kT}\sim10^{-38}$. A larger difference comes from the choice between orbital weights and basin populations: in the molecule, with the small basis used here, the Mulliken and L\"owdin charges of Hf lie 1.4 and 1.7 below the Bader charge (1.1 and 1.5 in def2-TZVP). The model's $q$ is built from orbital weights and should not be read as a Bader charge.

Real films can break the closed-shell assumption, for example where an oxygen vacancy leaves an unpaired electron behind. In the model, at unchanged $w$, one electron placed wholly in an upper level of a single Hf lowers its charge by $1-w=0.88$, to 1.7, and its oxidation state to $+3$. Shared equally by four Hf atoms, it lowers each charge by only 0.22, as much as the bond-length change above. In the model, a small drop in charge therefore does not by itself establish reduction. How strongly a Bader charge responds to either change was not calculated here. Reduction to Hf(III), as counted in this text, requires an occupied level or localized orbital that holds the extra electron with its majority on Hf. If the electron is spread over several atoms or sits in the vacancy, no single Hf need own it, and an integer for each atom may cease to be a useful description.

The main model values and the def2-SVP Boys results are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Model: delta = 6.0 eV, t = 2.5 eV
Level separation of a pair = 7.810 eV
Hf weight of a pair w = 0.1159
Model Hf charge q = 2.609 e
  delta  1.0 eV: q = -0.823 e, pair count = +4
  delta  3.0 eV: q =  1.087 e, pair count = +4
  delta  6.0 eV: q =  2.609 e, pair count = +4
  delta 12.0 eV: q =  3.538 e, pair count = +4
  delta 24.0 eV: q =  3.874 e, pair count = +4
Hf(III) with equal charge: w = 0.0355, t = 1.195 eV, q = 2.609 e
Chain: period = 0.42 nm, bond = 0.21 nm, hopping = 1.768 eV
Smallest gap on the cycle = 6.000 eV
Mean Hf weight at midpoint = 0.1025
Pair shift per cycle, O level lower = 0.0000 periods
Pair shift per cycle, Hf level lower = 1.0000 periods
Transported Hf charge, O lower = 4.000 e
Transported Hf charge, Hf lower = -8.000 e
Midpoint slope dX/dx = -0.759; dynamical charge added per pair = 1.519 e
Hf level shifts used (eV): -1.5, -1.5, +1.0, +1.0, +1.0, +4.0
q with these level shifts = 2.674 e
q for bond shorter/longer by 0.007 nm = 2.392 / 2.832 e
Field 2.0 MV/cm: drop per bond = 0.0420 eV, q change = +0.0131 e
Thermal factor exp(-delta/2kT) at 400 K = 1.6e-38
Molecule: Hf-O = 0.178 nm, angle = 108 deg, PBE/def2-SVP
Electrons treated = 28, integrated = 27.997
Density minimum on bond, from Hf = 0.0935 nm
Bader charges Hf, O, O = 2.06, -1.03, -1.03 e
Hf Bader charge on coarser grid = 2.09 e
Hf Mulliken charge = 0.69 e
Hf Lowdin charge = 0.34 e
Localized pairs owned by Hf, O, O = 4, 5, 5
Oxidation states Hf, O, O = +4, -2, -2
Largest Hf-basin fraction of an O-owned pair = 0.198
O-owned electrons in Hf basin = 2.149
Hf-owned electrons outside Hf basin = 0.207
  O-orbital tail part = 0.188 electrons
  Hf-orbital part = 1.458 electrons
  interference part = 0.504 electrons
\end{verbatim}
